# Opening angles and inelastic loss in equal-mass collisions: a program that tests the result

```python
# RESULT UNDER TEST
# A particle (energy E0) hits an equal-mass particle at rest, non-relativistically.
# With final energies E1, E2 and opening angle Theta between the final velocities,
# the kinetic energy lost to internal excitation is Q = 2 sqrt(E1 E2) cos(Theta).
# Hence Theta = 90 degrees when Q = 0 and both particles move.
# theta1, theta2: lab angles of projectile and recoil; chi: centre-of-mass angle;
# f = sqrt(1 - 2Q/E0): ratio of relative speeds after and before.
# Energies are in eV, lengths in nm; the particle mass is the unit of mass.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from pyscf.data import elements

deg = np.pi / 180
rng = np.random.default_rng(7)


def energy(v):
    return 0.5 * np.sum(v * v, axis=-1)


def opening(v1, v2):
    cosine = np.sum(v1 * v2, axis=-1) / np.sqrt(4 * energy(v1) * energy(v2))
    return np.arccos(np.clip(cosine, -1, 1))


def lab_angle(v):
    return abs(np.arctan2(v[1], v[0]))


def loss_from_energies(E1, E2, Theta):
    return 2 * np.sqrt(E1 * E2) * np.cos(Theta)


def loss_from_angles(E0, theta1, theta2):
    Theta = theta1 + theta2
    return 2 * E0 * np.sin(theta1) * np.sin(theta2) * np.cos(Theta) / np.sin(Theta)**2


def scatter(E0, Q, chi, m1=1.0, m2=1.0):
    """Final lab velocities built in the centre-of-mass frame."""
    v0 = np.sqrt(2 * E0 / m1)
    total = m1 + m2
    u = np.sqrt(v0**2 - 2 * Q * total / (m1 * m2))
    rel = u * np.array([np.cos(chi), np.sin(chi)])
    centre = np.array([m1 * v0 / total, 0.0])
    return centre + m2 / total * rel, centre - m1 / total * rel


# ---------- physical inputs of the example ----------
Z = elements.charge('Co')
mass_u = float(elements.MASSES[Z])
assert Z == 27 and abs(mass_u - 59) < 0.2
u_eV = const.physical_constants['atomic mass unit-electron volt relationship'][0]
mc2 = mass_u * u_eV
electron_ratio = const.m_e / (mass_u * const.atomic_mass)
kB = const.k / const.e
E0, Q, theta1 = 50e3, 500.0, 20 * deg
T_vapour = 1800.0

# ---------- trajectories with real forces ----------
coulomb = Z**2 * const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants['Bohr radius'][0] * 1e9
screen = 0.8854 * bohr / (2 * Z**0.23)
weights = np.array([0.1818, 0.5099, 0.2802, 0.02817])
rates = np.array([3.2, 0.9423, 0.4029, 0.2016]) / screen


def screened_force(r):
    """Universal screened Coulomb (ZBL) repulsion."""
    return coulomb / r * np.sum(weights * np.exp(-rates * r) * (1 / r + rates))


def exponential_force(r):
    """Force of the potential 60 keV * exp(-r / 0.02 nm)."""
    return 60e3 / 0.02 * np.exp(-r / 0.02)


def trajectory(E, b, force, drag_energy=0.0):
    """Both atoms in the lab; drag acts on them equally and oppositely."""
    v0 = np.sqrt(2 * E)

    def rhs(t, y):
        d, u = y[0:2] - y[2:4], y[4:6] - y[6:8]
        r = np.sqrt(d @ d)
        drag = drag_energy / (screen * v0) * np.exp(-r / screen)
        F = force(r) * d / r - drag * u
        return np.concatenate([y[4:8], F, -F, [drag * (u @ u)]])

    start = np.array([-1.0, b, 0, 0, v0, 0, 0, 0, 0])
    sol = solve_ivp(rhs, (0, 2.5 / v0), start, method='DOP853', rtol=1e-11,
                    atol=1e-11, max_step=0.005 / v0, dense_output=True)
    assert sol.success
    path = sol.sol(np.linspace(0, 2.5 / v0, 20001))
    closest = np.min(np.hypot(path[0] - path[2], path[1] - path[3]))
    end = sol.y[:, -1]
    return end[4:6], end[6:8], end[8], closest


elastic_runs = []
for name, force, b in (('screened Coulomb', screened_force, 0.010),
                       ('screened Coulomb', screened_force, 0.018),
                       ('exponential', exponential_force, 0.010)):
    v1, v2, work, closest = trajectory(E0, b, force)
    Theta = opening(v1, v2)
    assert abs(Theta / deg - 90) < 1e-4
    elastic_runs.append((name, b, lab_angle(v1) / deg, Theta / deg))
assert abs(elastic_runs[0][2] - elastic_runs[1][2]) > 1   # truly different events

v1, v2, work, closest = trajectory(E0, 0.0, screened_force)
head_on_fraction = energy(v1) / E0
assert head_on_fraction < 1e-8                            # projectile stops

drag_runs = []
for b in (0.010, 0.018):
    v1, v2, work, closest = trajectory(E0, b, screened_force, 1500.0)
    Theta = opening(v1, v2)
    q_energy = loss_from_energies(energy(v1), energy(v2), Theta)
    q_angle = loss_from_angles(E0, lab_angle(v1), lab_angle(v2))
    assert work > 10 and Theta < 90 * deg
    assert abs(q_energy - work) < 0.05 and abs(q_angle - work) < 0.05
    drag_runs.append((b, closest, lab_angle(v1) / deg, Theta / deg, work, q_energy))

# ---------- centre-of-mass construction over a wide range ----------
for q in (-0.3, 0.0, 0.05, 0.3, 0.45):
    for chi in (0.3, 1.0, np.pi / 2, 2.5):
        v1, v2 = scatter(1.0, q, chi)
        Theta, f = opening(v1, v2), np.sqrt(1 - 2 * q)
        assert abs(loss_from_energies(energy(v1), energy(v2), Theta) - q) < 1e-10
        assert abs(loss_from_angles(1.0, lab_angle(v1), lab_angle(v2)) - q) < 1e-10
        assert abs(f * np.sin(chi) * np.cos(Theta) - q * np.sin(Theta)) < 1e-10
        assert np.sign(round(90 - Theta / deg, 8)) == np.sign(q)


def largest_loss(E, Theta):
    return E / 2 * (1 - np.tan(Theta / 2)**2)


for q, chi in zip(rng.uniform(0.001, 0.499, 2000), rng.uniform(0.01, 3.13, 2000)):
    assert q <= largest_loss(1.0, opening(*scatter(1.0, q, chi))) + 1e-10
    symmetric = opening(*scatter(1.0, q, np.pi / 2))
    assert abs(largest_loss(1.0, symmetric) - q) < 1e-10


# ---------- fixed projectile angle: fast and slow branches ----------
def event(loss, angle, fast=True):
    """Find chi numerically for a given projectile lab angle."""
    turn = np.arccos(-np.sqrt(1 - 2 * loss / E0))
    span = (1e-9, turn) if fast else (turn, np.pi - 1e-12)
    chi = brentq(lambda x: lab_angle(scatter(E0, loss, x)[0]) - angle, *span,
                 xtol=1e-14)
    v1, v2 = scatter(E0, loss, chi)
    root = np.sqrt(np.cos(angle)**2 - 2 * loss / E0)
    ratio = (np.cos(angle) + (1 if fast else -1) * root) / 2
    assert abs(np.sqrt(energy(v1) / E0) - ratio) < 1e-8
    return v1, v2, chi


loss_list = (250.0, 500.0, 1000.0, 2000.0)
fast_open = [opening(*event(x, theta1)[:2]) / deg for x in loss_list]
slow_open = [opening(*event(x, theta1, False)[:2]) / deg for x in loss_list]
assert np.all(np.diff(fast_open) < 0) and np.all(np.diff(slow_open) > 0)
angle_list = (5, 20, 45, 70)
angle_open = [opening(*event(Q, x * deg)[:2]) / deg for x in angle_list]

# ---------- worked example ----------
v1, v2, chi = event(Q, theta1)
E1, E2, theta2, Theta = energy(v1), energy(v2), lab_angle(v2), opening(v1, v2)
Q_energy = loss_from_energies(E1, E2, Theta)
Q_angle = loss_from_angles(E0, theta1, theta2)
assert abs(E1 + E2 + Q - E0) < 1e-6
assert abs(Q_energy - Q) < 1e-5 and abs(Q_angle - Q) < 1e-5
angle_error = loss_from_angles(E0, theta1, theta2 - 0.1 * deg) - Q_angle
slow1, slow2, _ = event(Q, theta1, False)

# ---------- thermal motion of the target ----------
N = 200000
target = rng.normal(0, np.sqrt(kB * T_vapour), (N, 3))
beam = np.array([np.sqrt(2 * E0), 0, 0])
rel = beam - target
shrink = np.sqrt(1 - 4 * Q / np.sum(rel**2, axis=1))[:, None]
c, s = np.cos(chi), np.sin(chi)
turned = shrink * (rel @ np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]]).T)
w1, w2 = (beam + target + turned) / 2, (beam + target - turned) / 2
hot_angle = opening(w1, w2)
hot_loss = loss_from_energies(energy(w1), energy(w2), hot_angle)
thermal_Q = np.sqrt(2 * E0 * kB * T_vapour)
thermal_angle = thermal_Q / (2 * np.sqrt(E1 * E2)) / deg
assert abs(np.std(hot_loss) / thermal_Q - 1) < 0.01
assert abs(np.mean(hot_loss) - Q) < 5 * thermal_Q / np.sqrt(N)
assert abs(np.std(hot_angle) / deg / thermal_angle - 1) < 0.02

# ---------- relativity: elastic events by Lorentz boost, m = c = 1 ----------
for gamma in (1.2, 2.0, 5.0):
    for x in (0.4, 1.3, 2.4):
        g = np.sqrt((gamma + 1) / 2)
        p, beta = np.sqrt(g**2 - 1), np.sqrt(1 - 1 / g**2)
        T, P = [], []
        for sign in (1, -1):
            px = sign * p * np.cos(x)
            T.append(g * (g + beta * px) - 1)
            P.append(np.array([g * (px + beta * g), sign * p * np.sin(x)]))
        assert abs(P[0] @ P[1] - T[0] * T[1]) < 1e-10
relativistic_Q = E1 * E2 / mc2


# ---------- unequal masses: false loss in an elastic event ----------
def mass_false_loss(recoil_energy, m1, m2):
    return recoil_energy * np.sqrt(m2 / m1) * (m1 / m2 - 1)


for m1, m2 in ((1.0, 1.2), (1.1, 1.0)):
    a, b = scatter(1.0, 0.0, 0.9, m1, m2)
    K1, K2 = m1 * energy(a), m2 * energy(b)
    false = loss_from_energies(K1, K2, opening(a, b))
    assert abs(false - mass_false_loss(K2, m1, m2)) < 1e-10
ion_false = mass_false_loss(E2, 1 - electron_ratio, 1.0)
isotope_false = mass_false_loss(E2, mass_u, mass_u + 1)

# ---------- one emitted electron carries momentum away ----------
electron_energy = 50.0
k_size = np.sqrt(2 * electron_ratio * electron_energy)
for _ in range(50):
    k = rng.normal(size=3)
    k *= k_size / np.linalg.norm(k)
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    P = beam - k
    half = n * np.sqrt(E0 - Q - P @ P / 4)
    a, b = P / 2 + half, P / 2 - half
    false = loss_from_energies(energy(a), energy(b), opening(a, b)) - Q
    assert abs(false - (-beam @ k + k @ k / 2)) < 1e-5
electron_Q = beam[0] * k_size

# ---------- second collision of the recoil in the vapour ----------
pressure_mTorr, length_mm, b_second = 1.0, 10.0, 0.20
density = pressure_mTorr * 1e-3 * const.torr / (const.k * T_vapour)
second_chance = density * np.pi * (b_second * 1e-9)**2 * length_mm * 1e-3
second_angle = lab_angle(trajectory(E2, b_second, screened_force)[0]) / deg
assert second_chance < 0.05

# ---------- output ----------
print(f"Co atomic mass: {mass_u:.3f} u")
print(f"Beam energy E0: {E0/1e3:.1f} keV; chosen loss Q: {Q:.0f} eV")
print(f"Projectile angle theta1: {theta1/deg:.1f} deg (fast branch)")
print("Elastic trajectories (force, b, theta1, opening angle):")
for name, b, t1, op in elastic_runs:
    print(f"  {name}, {b:.3f} nm, {t1:.2f} deg, {op:.4f} deg")
print(f"Elastic head-on: projectile keeps E1/E0 below 1e-8: {head_on_fraction < 1e-8}")
print("Trajectories with drag (screened Coulomb force):")
for b, close, t1, op, work, q in drag_runs:
    print(f"  b {b:.3f} nm, closest {close:.4f} nm, theta1 {t1:.2f} deg,")
    print(f"    opening {op:.3f} deg, drag work {work:.2f} eV, Q formula {q:.2f} eV")
print(f"Speed ratio f: {np.sqrt(1-2*Q/E0):.5f}")
print(f"Centre-of-mass angle chi: {chi/deg:.3f} deg")
print(f"Momentum ratio p1/p0: {np.sqrt(E1/E0):.5f}")
print(f"Projectile energy E1: {E1:.1f} eV")
print(f"Recoil energy E2: {E2:.1f} eV")
print(f"Recoil angle theta2: {theta2/deg:.3f} deg")
print(f"Opening angle: {Theta/deg:.3f} deg; cosine {np.cos(Theta):.6f}")
print(f"Deficit from 90 deg: {90-Theta/deg:.3f} deg = {(np.pi/2-Theta)*1e3:.2f} mrad")
print(f"Q from energies and opening angle: {Q_energy:.2f} eV")
print(f"Q from E0 and both angles: {Q_angle:.2f} eV")
print(f"Upper bound on Q from opening angle alone: {largest_loss(E0, Theta):.1f} eV")
print(f"Q error if theta2 is read 0.1 deg too small: {angle_error:.1f} eV")
print("At theta1 = 20 deg (Q, fast opening, slow opening):")
for x, a, b in zip(loss_list, fast_open, slow_open):
    print(f"  {x:.0f} eV, {a:.3f} deg, {b:.3f} deg")
print(f"Slow branch at Q = 500 eV: projectile energy {energy(slow1):.2f} eV")
print("At Q = 500 eV, fast branch (theta1, opening angle):")
for x, a in zip(angle_list, angle_open):
    print(f"  {x} deg, {a:.3f} deg")
print(f"Thermal rms spread at {T_vapour:.0f} K: {thermal_Q:.1f} eV, {thermal_angle:.3f} deg")
print(f"  sampled: {np.std(hot_loss):.1f} eV, {np.std(hot_angle)/deg:.3f} deg")
print(f"Thermal rms spread for a 300 K gas: {np.sqrt(2*E0*kB*300):.1f} eV")
print(f"Relativistic false loss: {relativistic_Q:.4f} eV")
print(f"False loss from the ion's missing electron (no charge transfer): {ion_false:.3f} eV")
print(f"False loss if target were 1 u heavier: {isotope_false:.1f} eV")
print(f"Largest shift from one {electron_energy:.0f} eV electron: {electron_Q:.1f} eV")
print(f"Vapour: {pressure_mTorr:.1f} mTorr, recoil path {length_mm:.0f} mm")
print(f"Chance of second encounter within {b_second:.2f} nm: {100*second_chance:.2f} %")
print(f"Recoil deflection at that distance (ZBL model, no chemical binding): {second_angle:.3f} deg")
print("ALL CHECKS PASSED")
```

Output:

```
Co atomic mass: 58.933 u
Beam energy E0: 50.0 keV; chosen loss Q: 500 eV
Projectile angle theta1: 20.0 deg (fast branch)
Elastic trajectories (force, b, theta1, opening angle):
  screened Coulomb, 0.010 nm, 39.09 deg, 90.0000 deg
  screened Coulomb, 0.018 nm, 20.56 deg, 90.0000 deg
  exponential, 0.010 nm, 44.45 deg, 90.0000 deg
Elastic head-on: projectile keeps E1/E0 below 1e-8: True
Trajectories with drag (screened Coulomb force):
  b 0.010 nm, closest 0.0176 nm, theta1 39.19 deg,
    opening 89.238 deg, drag work 644.41 eV, Q formula 644.41 eV
  b 0.018 nm, closest 0.0230 nm, theta1 20.65 deg,
    opening 89.021 deg, drag work 560.19 eV, Q formula 560.19 eV
Speed ratio f: 0.98995
Centre-of-mass angle chi: 40.212 deg
Momentum ratio p1/p0: 0.93434
Projectile energy E1: 43649.7 eV
Recoil energy E2: 5850.3 eV
Recoil angle theta2: 69.104 deg
Opening angle: 89.104 deg; cosine 0.015644
Deficit from 90 deg: 0.896 deg = 15.65 mrad
Q from energies and opening angle: 500.00 eV
Q from E0 and both angles: 500.00 eV
Upper bound on Q from opening angle alone: 770.2 eV
Q error if theta2 is read 0.1 deg too small: 55.4 eV
At theta1 = 20 deg (Q, fast opening, slow opening):
  250 eV, 89.553 deg, 20.052 deg
  500 eV, 89.104 deg, 20.105 deg
  1000 eV, 88.197 deg, 20.213 deg
  2000 eV, 86.355 deg, 20.436 deg
Slow branch at Q = 500 eV: projectile energy 1.43 eV
At Q = 500 eV, fast branch (theta1, opening angle):
  5 deg, 86.687 deg
  20 deg, 89.104 deg
  45 deg, 89.421 deg
  70 deg, 89.067 deg
Thermal rms spread at 1800 K: 124.5 eV, 0.223 deg
  sampled: 124.3 eV, 0.223 deg
Thermal rms spread for a 300 K gas: 50.8 eV
Relativistic false loss: 0.0047 eV
False loss from the ion's missing electron (no charge transfer): -0.054 eV
False loss if target were 1 u heavier: -98.4 eV
Largest shift from one 50 eV electron: 9.6 eV
Vapour: 1.0 mTorr, recoil path 10 mm
Chance of second encounter within 0.20 nm: 0.67 %
Recoil deflection at that distance (ZBL model, no chemical binding): 0.129 deg
ALL CHECKS PASSED
```
